# Which power of pi belongs in Ziman's specularity exponent?: test program

```python
# Result under test: a wave of wavelength L, normally incident on a reflecting
# wall with Gaussian heights of rms s, keeps the specular power fraction
#     p = exp(-16 pi^2 s^2 / L^2),      not exp(-16 pi^3 s^2 / L^2).
# Symbols: k = 2 pi/L; xi = correlation length, <h(0)h(x)> = s^2 exp(-x^2/xi^2);
# g = -ln p; theta = angle from the wall normal. Lengths in nm unless stated.
# The wave test solves the scalar wave equation outside a stress-free wall
# (zero normal derivative), with random periodic walls and plane-wave orders.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(7)
pi = np.pi


def exponent(s, L, power=2):
    return 16 * pi**power * (s / L)**2


def specular_from_density(density, limit, s, L):
    """Square of the phase average, by quadrature over a symmetric density
    for the scaled height u = h/s."""
    value = 2 * quad(lambda u: density(u) * np.cos(4 * pi * s * u / L),
                     0, limit, epsabs=1e-13, epsrel=1e-12, limit=300)[0]
    return value**2


def gaussian(u):
    return np.exp(-u * u / 2) / np.sqrt(2 * pi)


def uniform(u):
    return 1 / (2 * np.sqrt(3))


def laplace(u):
    return np.exp(-np.sqrt(2) * abs(u)) / np.sqrt(2)


# ---------- phase average from its definition ----------
for ratio in (0.01, 0.04, 0.1):
    direct = specular_from_density(gaussian, 12, ratio, 1.0)
    assert abs(direct - np.exp(-exponent(ratio, 1.0))) < 1e-9
    assert abs(direct - np.exp(-exponent(ratio, 1.0, 3))) > 0.02
small = 0.002
coefficients = []
for density, limit in ((uniform, np.sqrt(3)), (laplace, 25)):
    p_small = specular_from_density(density, limit, small, 1.0)
    coefficients.append((1 - p_small) / small**2)
    assert abs(coefficients[-1] / (16 * pi**2) - 1) < 2e-3


# ---------- wave equation with a rough wall ----------
class RoughWall:
    def __init__(self, L, s, xi):
        self.k = 2 * pi / L
        self.period = 20.5 * L      # keeps every order away from exact grazing
        self.x = np.arange(220) * self.period / 220
        self.orders = np.arange(-51, 52)
        self.q = 2 * pi * self.orders / self.period
        self.kz = np.sqrt(self.k**2 - self.q**2 + 0j)
        self.waves = np.exp(1j * np.outer(self.x, self.q))
        self.qh = 2 * pi * np.arange(1, 42) / self.period
        weight = np.exp(-(self.qh * xi)**2 / 4)
        self.sigma = s * np.sqrt(weight / weight.sum())
        self.cos = np.cos(np.outer(self.x, self.qh))
        self.sin = np.sin(np.outer(self.x, self.qh))

    def draw(self):
        a = self.sigma * rng.standard_normal(len(self.qh))
        b = self.sigma * rng.standard_normal(len(self.qh))
        height = self.cos @ a + self.sin @ b
        slope = self.cos @ (b * self.qh) - self.sin @ (a * self.qh)
        return height, slope

    def reflect(self, height, slope, incident=0):
        """Amplitudes and relative powers of all reflected orders."""
        i0 = incident + 51
        q0, kz0 = self.q[i0], self.kz[i0].real
        matrix = (1j * (self.kz - np.outer(slope, self.q)) * self.waves
                  * np.exp(1j * np.outer(height, self.kz)))
        source = (1j * (kz0 + slope * q0)
                  * np.exp(1j * (q0 * self.x - kz0 * height)))
        adjoint = matrix.conj().T
        amplitude = np.linalg.solve(adjoint @ matrix, adjoint @ source)
        return amplitude, abs(amplitude)**2 * self.kz.real / kz0

    def ensemble(self, count, incident=0):
        specular, powers = [], []
        for _ in range(count):
            amplitude, power = self.reflect(*self.draw(), incident)
            specular.append(amplitude[incident + 51])
            powers.append(power)
        specular, powers = np.array(specular), np.array(powers)
        mean = specular.mean()
        error = 2 * abs(mean) * specular.real.std() / np.sqrt(count)
        imbalance = np.max(abs(powers.sum(axis=1) - 1))
        return abs(mean)**2, error, imbalance, powers.mean(axis=0)


smooth = RoughWall(1.0, 0.05, 2.0)
p_smooth, err_smooth, bal_smooth, _ = smooth.ensemble(400)
assert bal_smooth < 2e-3
assert abs(p_smooth - np.exp(-exponent(0.05, 1.0))) < 0.03   # sampling noise
assert abs(p_smooth - np.exp(-exponent(0.05, 1.0, 3))) > 0.3

order_in = 14
cos_in = np.sqrt(1 - (order_in / 20.5)**2)
p_oblique, err_oblique, bal_oblique, _ = smooth.ensemble(400, order_in)
p_oblique_formula = np.exp(-exponent(0.05, 1.0) * cos_in**2)
assert bal_oblique < 2e-3
assert abs(p_oblique - p_oblique_formula) < 0.03   # sampling noise, finite xi

# First-order lost power against the full solution for one very flat wall.
flat = RoughWall(1.0, 5e-4, 0.5)
height, slope = flat.draw()
_, power = flat.reflect(height, slope)
lost = power.sum() - power[51]
spectrum = abs(np.fft.fft(height) / len(height))**2
propagating = abs(flat.q) < flat.k
first_order = np.sum(4 * flat.k**3 * spectrum[flat.orders[propagating]]
                     / flat.kz[propagating].real)
assert abs(lost / first_order - 1) < 0.02

# ---------- worked example: etched silicon wire, rough typical values ----------
temperature = 2.0            # K
c44, density_si = 80e9, 2330.0   # Pa, kg/m^3
width, three_sigma, xi = 400.0, 6.0, 25.0
s = three_sigma / 3
speed = np.sqrt(c44 / density_si)
x_peak = brentq(lambda x: 3 * (1 - np.exp(-x)) - x, 1, 5)
grid = np.linspace(0.5, 8, 75001)
assert abs(grid[np.argmax(grid**3 / np.expm1(grid))] - x_peak) < 2e-4
frequency = x_peak * const.k * temperature / const.h
L = speed / frequency * 1e9
g2, g3 = exponent(s, L), exponent(s, L, 3)
p2, p3 = np.exp(-g2), np.exp(-g3)


def transport_factor(p):
    return (1 + p) / (1 - p)


def walk_factor(p, walkers=20000, flights=800):
    """Spreading rate of a walk that repeats its last step with chance p."""
    step = rng.uniform(-1, 1, walkers)
    position = step.copy()
    for _ in range(flights - 1):
        fresh = rng.uniform(-1, 1, walkers)
        step = np.where(rng.random(walkers) < p, step, fresh)
        position += step
    return np.mean(position**2) / (flights / 3)


walk2, walk3 = walk_factor(p2), walk_factor(p3)
assert abs(walk2 / transport_factor(p2) - 1) < 0.05   # noise and finite length
assert abs(walk3 / transport_factor(p3) - 1) < 0.05

s_wrong = L * np.sqrt(-np.log(p2) / (16 * pi**3))
assert abs(np.exp(-exponent(s_wrong, L, 3)) - p2) < 1e-12

# ---------- size of the neglected effects for the same wire ----------
wire = RoughWall(L, s, xi)
p_wave, err_wave, bal_wave, mean_power = wire.ensemble(400)
assert bal_wave < 2e-3
assert abs(p_wave - p2) < abs(p_wave - p3) / 3
k_xi = 2 * pi * xi / L
finite_xi = k_xi / (2 * np.sqrt(pi)) * quad(
    lambda t: np.exp(-(k_xi * np.sin(t))**2 / 4), -pi / 2, pi / 2)[0]
wave_ratio = -np.log(p_wave) / g2
assert abs(wave_ratio - finite_xi) < 0.15   # higher orders, finite period
diffuse = mean_power.copy()
diffuse[51] = 0
rms_sine = np.sqrt(np.sum(diffuse * (wire.q / wire.k)**2) / diffuse.sum())
random_sine = np.sqrt(quad(lambda t: np.sin(t)**2 * np.cos(t), 0, pi / 2)[0]
                      / quad(np.cos, 0, pi / 2)[0])
p_uniform = specular_from_density(uniform, np.sqrt(3), s, L)
p_laplace = specular_from_density(laplace, 25, s, L)
p_angle = quad(lambda t: np.cos(t) * np.exp(-g2 * np.cos(t)**2), 0, pi / 2)[0]


def thermal_mean(g):
    def weight(x):
        return x**4 * np.exp(-x) / (-np.expm1(-x))**2
    top = quad(lambda x: weight(x) * np.exp(-g * (x / x_peak)**2), 1e-6, 50)[0]
    return top / quad(weight, 1e-6, 50)[0]


L_warm = L * temperature / 20.0


def show(label, value, digits=4, unit="1"):
    print(f"{label}: {value:.{digits}g} [{unit}]")


show("16 pi^2", 16 * pi**2, 6)
show("16 pi^3", 16 * pi**3, 6)
show("small-s coefficient, uniform heights", coefficients[0], 6)
show("small-s coefficient, Laplace heights", coefficients[1], 6)
print("Wave test: s/L = 0.05, xi/L = 2, 400 walls")
show("p from wave equation, normal", p_smooth)
show("its standard error", err_smooth, 2)
show("p from pi^2 formula", np.exp(-exponent(0.05, 1.0)))
show("p from pi^3 formula", np.exp(-exponent(0.05, 1.0, 3)))
show("oblique angle", np.degrees(np.arccos(cos_in)), 4, "degree")
show("p from wave equation, oblique", p_oblique)
show("its standard error", err_oblique, 2)
show("p from pi^2 formula, oblique", p_oblique_formula)
show("flat wall: full loss / first-order loss", lost / first_order, 5)
print("Silicon wire example")
show("temperature", temperature, 3, "K")
show("C44", c44 / 1e9, 3, "GPa")
show("mass density", density_si, 4, "kg/m^3")
show("wire width", width, 3, "nm")
show("edge roughness, 3 sigma", three_sigma, 3, "nm")
show("rms roughness s", s, 3, "nm")
show("correlation length xi", xi, 3, "nm")
show("shear speed", speed, 4, "m/s")
show("Planck peak h f/(k_B T)", x_peak, 5)
show("frequency", frequency / 1e9, 4, "GHz")
show("wavelength L", L, 4, "nm")
show("exponent g with pi^2", g2)
show("exponent g with pi^3", g3)
show("specularity p with pi^2", p2)
show("specularity p with pi^3", p3)
show("transport factor with pi^2", transport_factor(p2))
show("random walk at that p", walk2)
show("transport factor with pi^3", transport_factor(p3))
show("random walk at that p", walk3)
show("ratio of transport factors", transport_factor(p2) / transport_factor(p3))
show("s inferred from correct p with pi^3", s_wrong, 4, "nm")
print("Neglected effects in the example")
show("k xi", k_xi)
show("p from wave equation", p_wave)
show("its standard error", err_wave, 2)
show("wave exponent / g", wave_ratio)
show("first-order prediction of that ratio", finite_xi)
show("largest energy imbalance, all ensembles",
     max(bal_smooth, bal_oblique, bal_wave), 2)
show("rms sine of diffuse angle, wave", rms_sine, 3)
show("rms sine if fully randomised", random_sine, 3)
show("p for uniform heights", p_uniform)
show("p for Laplace heights", p_laplace)
show("formula p, flux-averaged over in-plane angles", p_angle)
show("heat-capacity-averaged p, pi^2", thermal_mean(g2))
show("heat-capacity-averaged p, pi^3", thermal_mean(g3))
show("half-waves across width, 2 width/L", 2 * width / L, 3)
show("wavelength at 20 K", L_warm, 3, "nm")
show("p at 20 K with pi^2", np.exp(-exponent(s, L_warm)), 2)
show("p at 20 K with pi^3", np.exp(-exponent(s, L_warm, 3)), 2)
print("PASS")
```

Output:

```
16 pi^2: 157.914 [1]
16 pi^3: 496.1 [1]
small-s coefficient, uniform heights: 157.874 [1]
small-s coefficient, Laplace heights: 157.839 [1]
Wave test: s/L = 0.05, xi/L = 2, 400 walls
p from wave equation, normal: 0.6858 [1]
its standard error: 0.0066 [1]
p from pi^2 formula: 0.6738 [1]
p from pi^3 formula: 0.2893 [1]
oblique angle: 43.07 [degree]
p from wave equation, oblique: 0.8004 [1]
its standard error: 0.0044 [1]
p from pi^2 formula, oblique: 0.81 [1]
flat wall: full loss / first-order loss: 1 [1]
Silicon wire example
temperature: 2 [K]
C44: 80 [GPa]
mass density: 2330 [kg/m^3]
wire width: 400 [nm]
edge roughness, 3 sigma: 6 [nm]
rms roughness s: 2 [nm]
correlation length xi: 25 [nm]
shear speed: 5860 [m/s]
Planck peak h f/(k_B T): 2.8214 [1]
frequency: 117.6 [GHz]
wavelength L: 49.84 [nm]
exponent g with pi^2: 0.2543 [1]
exponent g with pi^3: 0.799 [1]
specularity p with pi^2: 0.7754 [1]
specularity p with pi^3: 0.4498 [1]
transport factor with pi^2: 7.906 [1]
random walk at that p: 7.926 [1]
transport factor with pi^3: 2.635 [1]
random walk at that p: 2.629 [1]
ratio of transport factors: 3.001 [1]
s inferred from correct p with pi^3: 1.128 [nm]
Neglected effects in the example
k xi: 3.152 [1]
p from wave equation: 0.7465 [1]
its standard error: 0.0025 [1]
wave exponent / g: 1.15 [1]
first-order prediction of that ratio: 1.149 [1]
largest energy imbalance, all ensembles: 0.0011 [1]
rms sine of diffuse angle, wave: 0.492 [1]
rms sine if fully randomised: 0.577 [1]
p for uniform heights: 0.7702 [1]
p for Laplace heights: 0.7871 [1]
formula p, flux-averaged over in-plane angles: 0.8465 [1]
heat-capacity-averaged p, pi^2: 0.5149 [1]
heat-capacity-averaged p, pi^3: 0.2314 [1]
half-waves across width, 2 width/L: 16.1 [1]
wavelength at 20 K: 4.98 [nm]
p at 20 K with pi^2: 9e-12 [1]
p at 20 K with pi^3: 2e-35 [1]
PASS
```
